Why alkaline etching frees a cantilever but not an aligned bridge

**Question.** A silicon wafer with a (100) surface carries a film of SiO2. Windows are opened in the film so that a strip of it, with edges along <110>, crosses the exposed silicon. In one design the strip is held at one end, as a cantilever. In the other it is held at both ends, as a bridge. Both have the same width, and the wafer goes into an alkaline etchant that does not attack {111} planes at all. Why does the silicon under the cantilever disappear while the silicon under the bridge remains, and how long does the release take?

**Answer.** The strip protects the silicon from above in both designs, so any attack must come from the sides. Whether a side attack can start depends on the corners of the silicon, and the cantilever has two corners that the bridge lacks.

**The walls under straight edges**

Take x and y along the two <110> directions in the surface and z upward. A {111} wall facing +x has the outward normal

n₁ = (√2, 0, 1)/√3.

The surface normal is (0, 0, 1), so the angle β between wall and surface obeys cos β = 1/√3. Hence sin β = √(2/3) and

tan β = √2, β = 54.74°.

The normal has a positive z component, so the wall faces partly upward. The silicon behind it reaches further out as one goes down. Below a straight <110> mask edge the wall therefore slopes into the window, away from the strip.

A long window of width g has two such walls, one on each side. At depth h each has advanced by h/tan β = h/√2. They meet when 2h/√2 = g, which gives

h = g/√2.

The groove then has no floor left to etch. A ridge between two grooves is widest at its base, and deeper etching does not bring the grooves together beneath the strip.

**What a corner changes**

Seen from above, let two stable walls meet at a right angle, and let a small facet at 45° cut across the corner. Call d the distance from the corner to the facet. With the corner at the origin, the facet is the line x + y = √2 d, which meets the two walls at distance √2 d from the corner. Its length is

ℓ = √[(√2 d)² + (√2 d)²] = 2d.

The facet is not a {111} plane and etches at some speed v > 0.

At a convex corner, where silicon projects into the etchant, etching moves the facet away from the original corner. If it starts at d = 0, then d = vt and

ℓ = 2vt.

The facet grows at the expense of both stable walls.

At a concave corner, where etchant projects into silicon, a facet can exist only as a fillet of silicon left in the corner. Etching moves it towards the corner, so d = d₀ − vt and

ℓ = 2(d₀ − vt).

The fillet vanishes at t = d₀/v, and the two stable walls meet again. Stable walls thus protect a concave corner but not a convex one.

The windows beside an aligned bridge are two rectangles, and all corners of the silicon around them are concave. The cantilever lies in one U-shaped window, and the silicon beneath its free end has two convex corners. The attack starts there.

**The same difference in the crystal**

Silicon consists of two interpenetrating fcc lattices. It is enough to follow one of them, in which each bulk atom has 12 nearest like neighbours. With a₀ the edge of the cubic cell, measure x and y in units of a₀/(2√2) and z in units of a₀/2. The neighbours are then

(±2, 0, 0), (0, ±2, 0), (±1, ±1, ±1).

For a neighbour (p, r, q), the projection on the direction (√2, 0, 1) is

√2 · p a₀/(2√2) + q a₀/2 = (a₀/2)(p + q).

Neighbours with p + q > 0 lie outside the wall facing +x. These are (2, 0, 0), (1, 1, 1) and (1, −1, 1). An atom on a complete terrace therefore keeps 12 − 3 = 9 neighbours.

For the adjacent wall facing +y, the outside neighbours are those with r + q > 0, namely (0, 2, 0), (1, 1, 1) and (−1, 1, 1). On a convex edge an atom loses every neighbour that lies outside either wall. The neighbour (1, 1, 1) is common to both lists, so 3 + 3 − 1 = 5 are lost and 7 remain. On a concave edge the silicon is the union of the two half-spaces. Only the common neighbour is lost, and 11 remain.

"Perfectly stable {111} walls" can now be made into a rule: an atom stays if, for at least one {111} orientation, all nine neighbours of a complete terrace are present; otherwise it is removed. The SiO2 film is inert, and where it covers the silicon it counts as occupied sites. This is an idealization of the stated assumption, not a chemical rate theory. An atom on a convex edge fails the rule, while atoms on a terrace or a concave edge pass.

**Where the etching stops**

Consider the four neighbours of an atom within its own (100) layer, (±2, 0, 0) and (0, ±2, 0). Each {111} terrace leaves just one of them outside. A surviving atom must therefore have at least three of these four.

Suppose etching has stopped, and look at one connected etched region in the top layer. If its outline contained a convex corner of silicon, the atom there would lack two in-layer neighbours and would have been removed. So there is no such corner. This also excludes silicon islands inside the region, since an island has convex corners. Going round the outline, each turn is then a 90° turn in the same sense. A closed outline turns through 360° in total, so there are four turns, and the region is a rectangle with <110> sides.

This rectangle must contain the whole window, because the exposed atoms lack their upper neighbours and are removed. It therefore contains the smallest <110> rectangle that encloses the window. It is no larger. Draw complete {111} walls through the sides of that rectangle. Every atom behind them satisfies the rule as long as all the others behind them are present, so none of them can be the first to go.

The lower layers follow. Each of the terraces, whether it faces up or down, includes at least two upper neighbours, so an atom with no upper neighbours goes. Next to a wall the required upper neighbours are present and the atom stays. Each layer thus ends as a rectangle whose sides lie a₀/(2√2) further in than those of the layer above, at a depth greater by a₀/2. The ratio of these steps is √2, the slope found above.

The final shape is therefore:

each connected window → a pit with {111} walls through its enclosing <110> rectangle.

This holds when the rectangles of different windows stay apart by more than one atomic row. A single row between two pits would lack a neighbour on each side and would be removed.

For the cantilever, the rectangle enclosing the U-shaped window includes the beam, so no silicon stays in contact with the beam. For the aligned bridge, each window is already a rectangle. Neither includes the strip between them, and the ridge stays.

The local rule was also run atom by atom on a small three-dimensional lattice, with beams five to six atomic rows wide. The remaining contact was 0 % under the cantilever and 100 % under the bridge, and each lattice site agreed with the predicted pits. In a third run the bridge was cut by a slit across its middle, with its width and outer frame unchanged. The contact fell from 100 % to 0 %. The slit joins the two windows and gives the strip free ends, so for aligned edges the outcome is decided by the free end and not by the beam's total length.

**How far the bridge may be misaligned**

The conclusion for the bridge needs edges along <110>. Let the whole pattern be turned by a small angle θ. Each window is still a rectangle of length L, but its sides no longer follow {111} walls, and it grows until it fills its enclosing <110> rectangle.

Put the left end of the lower window's upper edge at y = 0. This edge rises by L sin θ over its length, so the lower pit reaches up to y = L sin θ. The left end of the upper window's lower edge lies a distance w away, perpendicular to the strip, at height w cos θ. This is the lowest point of the upper window. The ridge left between the two pits has the width

u = w cos θ − L sin θ.

It vanishes at

tan θ = w/L.

Just beyond this angle the two rectangles overlap, the pits merge, and the joint rectangle contains the bridge. For w < L this remains so until the strip comes within the same angle of the other <110> direction, where it is nearly aligned again and the ridge stays. A doubly clamped bridge can therefore be released, even with perfect {111} walls, if it is turned far enough. A narrow, long bridge needs less rotation.

Take L = 100 µm and w = 20 µm. Then tan θ = 0.2 and θ = 11.3°. At 5° the formula leaves u = 19.9 − 8.7 = 11.2 µm, and at 1° it leaves 18.3 µm. A simulation of one layer, on a grid of 0.4 µm cells, gave 11.6 µm at 5° and a critical angle of 10.9°. At 10.9° the formula still leaves about 0.7 µm, less than two cells, so the difference is of the size expected from the grid.

**From the corner to the release time**

The final shape does not depend on how fast the other planes etch, but the release time does. A speed law is needed for the front seen from above, just under the film. Let φ be the angle between the front's normal and the beam axis, and take

v(φ) = R |sin 2φ|,

where R is the etch rate of (100). At φ = 0° and 90° the front is a stable {111} wall and v = 0. At 45° it can be a vertical {100} wall, which by cubic symmetry etches as fast as the horizontal floor, so v = R. Between these angles the law is a model assumption.

Measure a from the free end along the beam and b from the nearer side edge inward. At a convex corner all intermediate orientations can appear, and a point is gone as soon as one of the fronts starting from the corner has passed it:

a cos φ + b sin φ < R t sin 2φ.

Since sin 2φ = 2 sin φ cos φ, division by sin φ cos φ gives

a/sin φ + b/cos φ < 2Rt.

The front that arrives first minimizes the left side. Setting its derivative to zero,

−a cos φ/sin²φ + b sin φ/cos²φ = 0,

so tan³φ = a/b. This is a minimum because 1/sin φ and 1/cos φ are both convex functions between 0° and 90°. Write A = a^(1/3), B = b^(1/3) and S = √(A² + B²). Then tan φ = A/B, sin φ = A/S and cos φ = B/S. The left side becomes

A³S/A + B³S/B = S(A² + B²) = (A² + B²)^(3/2).

The front at time t is therefore

a^(2/3) + b^(2/3) = (2Rt)^(2/3).

Along the side edge, b = 0, the undercut is a = 2Rt. It advances at 2R although no front moves faster than R along its own normal. The reason is that the intersection of an inclined front with the edge moves at v/cos φ = 2R sin φ, which tends to 2R as φ tends to 90°.

The time at which a point is reached increases with both a and b. The last contact is therefore the middle of the root, a = L and b = w/2:

t = [L^(2/3) + (w/2)^(2/3)]^(3/2)/(2R).

On the midline the fronts from the two corners meet in a tip of silicon, which is itself a convex corner. New fronts starting there would have normals closer to the beam axis than those of the two meeting fronts. Along the midline a front advances at v/cos φ = 2R sin φ, which is smaller for smaller φ, so the new fronts never get ahead and the time is unchanged.

The clamp does not alter it either. Where the front meets the root wall, the corner is concave. A front of slope m = tan φ recedes along the beam at s(m) = 2Rm/√(1 + m²), while the root wall has slope 0 and speed 0. A fillet of intermediate slope μ could keep up with the moving junction only by receding at μ s(m)/m. Since s is a concave function that starts at zero, s(μ) is larger than this, so the fillet is etched away and the junction stays sharp.

Two limits help to read the formula. For a very narrow beam, t tends to L/(2R), the time for the undercut to run along the edges. For w/2 = L, the bracket is 2L^(2/3) and t = 2^(3/2) L/(2R) = √2 L/R. This is the time for a 45° front of speed R to cover the diagonal distance √2 L.

**Numbers for an SiO2 cantilever**

Let the beam again have L = 100 µm and w = 20 µm, with side openings g = 30 µm and R = 1 µm/min. With lengths in µm,

100^(2/3) + 10^(2/3) = 21.544 + 4.642 = 26.186,

26.186^(3/2) = 134,

t = 134/2 = 67 min = 1.1 h.

The undercut reaches the root along the edges after 100/2 = 50 min. At that moment the undercut on the midline is (21.54 − 4.64)^(3/2) = 69.5 µm, so a pointed tongue of silicon about 30 µm long still holds the beam. It takes another 17 min to disappear. A numerical solution of the front equation, with the clamp included, gave 69.6 µm for the midline undercut and 66.7 min for the tongue to shrink below 0.5 µm. The tip then recedes at about 1.8 µm/min, so the last 0.5 µm accounts for the remaining 0.3 min.

Beside a bridge with the same openings, the grooves close at a depth of 30/√2 = 21.2 µm, after about 21 min. With perfect {111} walls nothing further happens there as long as the oxide film stays intact.

**Beside a real etch**

The rates are rough typical values for hot KOH near 80 °C: about 1 µm/min for (100), about one hundredth of that for {111}, and about 8 nm/min for SiO2. All three vary with concentration, and the {111} ratio also varies strongly with alignment and solution. The least certain part of the release time is the speed law, because real convex corners are often attacked by faster high-index planes. If the corner fronts ran twice as fast at all angles, the time would be halved. The shape of the law matters too. With the same speeds at 0°, 45° and 90°, the law v = √2 R min(|sin φ|, |cos φ|) would give 78 min. The law v = R sin²2φ would give 74 min, apart from a fillet of silicon less than 1 µm long at the clamp. That fillet shrinks only slowly, because for this law s(m) is not concave near m = 0. A bath 1 K warmer, with a rough activation energy of 0.6 eV, etches 5.7 % faster and shortens the release by about 4 min.

Real {111} walls also etch slowly. A wall receding at R₁₁₁ along its normal moves sideways by R₁₁₁/sin β = 0.01/0.816 = 0.012 µm/min. During the 67 min this undercuts each side by 0.8 µm, which is small beside the half-width of 10 µm. Etching through that half-width would take about 800 min, so a real bridge is not attached for ever. But a 2 µm oxide film etched from its upper face lasts only 2000/8 = 250 min, and by then the undercut is 3.1 µm per side. With these numbers the film is lost before the bridge is released.

The cantilever also loses oxide. If both faces were exposed for the whole 67 min, the loss would be 2 × 8 × 67 nm, or about 1.1 µm. This is an upper bound, since the lower face is exposed only as the silicon under it goes, and about half of the film survives even so. Film stress, gas bubbles and sticking during drying are not included; they can bend or break a beam that the etch has freed. The remaining values are in the numerical output.

Calculated quantities

```
Like neighbours, {111} terrace: 9 of 12
Like neighbours, (100) surface: 8
Like neighbours, convex edge: 7
Like neighbours, concave edge: 11
Wall angle from etched lattice: 54.74 degrees
Silicon contact left under cantilever: 0 %
Silicon contact left under bridge: 100 %
Silicon contact left under slit bridge: 0 %
Beam length L: 100 um
Beam width w: 20 um
Side opening g: 30 um
SiO2 film thickness: 2.0 um
Rough (100) etch rate: 1.0 um/min
Rough rate ratio (111)/(100): 0.01
Rough SiO2 etch rate: 8 nm/min
Bath temperature: 80 deg C
Rough activation energy: 0.6 eV
Final groove depth beside bridge: 21.2 um
Time for that groove to close: 21.2 min
Undercut reaches root along edges: 50.0 min
Midline undercut then, formula: 69.5 um
Midline undercut then, simulation: 69.6 um
Cantilever release time, formula: 67.0 min
Cantilever release time, simulation: 66.7 min
Release time, corner fronts twice as fast: 33.5 min
Ridge width at 1 degree misalignment: 18.3 um
Ridge width at 5 degrees, formula: 11.2 um
Ridge width at 5 degrees, simulation: 11.6 um
Critical misalignment, formula: 11.3 degrees
Critical misalignment, simulation: 10.9 degrees
(111) undercut per side at cantilever release: 0.82 um
Bridge release time by (111) etching: 816 min
SiO2 film life, one face etched: 250 min
(111) undercut per side in film life: 3.1 um
SiO2 loss at release, two-face bound: 1.07 um
Rate change for 1 K warmer bath: 5.7 %
```
